# The k·π Hamiltonian and the smallness of its k-linear spin-orbit term: a program that tests the result

```python
"""
Result under test: for H = p^2/2 + V + (1/4c^2) sigma.(grad V x p), the
cell-periodic part u of exp(ik.r)u obeys
  H(k) = H(0) + k^2/2 + k.pi,   pi = p + (1/4c^2) sigma x grad V,
and between states near the gap the k-linear spin-orbit term is far smaller
than the k-independent one, because <a|grad V|b> = i(E_b - E_a)<a|p|b> for eigenstates of p^2/2 + V.
Symbols: V potential energy, sigma Pauli matrices, k wave vector, c speed of
light, kappa = 1/(4c^2). Hartree atomic units inside; units printed in labels.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.sparse import diags
from scipy.sparse.linalg import LinearOperator, eigsh, splu

C_LIGHT = 1 / const.fine_structure
KAPPA = 1 / (4 * C_LIGHT**2)
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e9      # nm
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                  [[1, 0], [0, -1]]], dtype=complex)
EPS = np.array([[[(i - j) * (j - m) * (m - i) / 2 for m in range(3)]
                 for j in range(3)] for i in range(3)])


# ---- Symbolic test: H acting on exp(ik.r)u, general V and general spinor u
def symbolic_test():
    xyz = sp.symbols("x y z", real=True)
    kv = sp.symbols("k1 k2 k3", real=True)
    kap = sp.symbols("kappa", positive=True)
    pot = sp.Function("V")(*xyz)
    u = sp.Matrix([sp.Function("f")(*xyz), sp.Function("g")(*xyz)])
    sig = [sp.Matrix([[0, 1], [1, 0]]), sp.Matrix([[0, -sp.I], [sp.I, 0]]),
           sp.Matrix([[1, 0], [0, -1]])]
    grad = [sp.diff(pot, q) for q in xyz]

    def hamiltonian(w):
        out = pot * w
        for q in xyz:
            out -= w.diff(q, 2) / 2
        for i in range(3):
            j, m = (i + 1) % 3, (i + 2) % 3
            cross = grad[j] * w.diff(xyz[m]) - grad[m] * w.diff(xyz[j])
            out += kap * sig[i] * (-sp.I * cross)
        return out

    phase = sp.exp(sp.I * sum(a * b for a, b in zip(kv, xyz)))
    direct = hamiltonian(phase * u) / phase
    derived = hamiltonian(u) + sum(a**2 for a in kv) / 2 * u
    for i in range(3):
        j, m = (i + 1) % 3, (i + 2) % 3
        sigma_cross_grad = sig[j] * grad[m] - sig[m] * grad[j]
        derived += kv[i] * (-sp.I * u.diff(xyz[i])
                            + kap * sigma_cross_grad * u)
    for entry in direct - derived:
        assert sp.simplify(sp.expand(entry)) == 0

    # Central potential: z part of grad V x grad maps y*g(r) to (V'/r)*x*g(r)
    x, y, z = xyz
    rad = sp.sqrt(x**2 + y**2 + z**2)
    coul, func = -1 / rad, y * sp.exp(-rad)
    lhs = sp.diff(coul, x) * sp.diff(func, y) \
        - sp.diff(coul, y) * sp.diff(func, x)
    assert sp.simplify(lhs - x * sp.exp(-rad) / rad**3) == 0


symbolic_test()

# ---- Zinc-blende plane-wave model without inversion symmetry
lattice_model = 10.7
b_unit = 2 * np.pi / lattice_model
waves = np.array([(i, j, m) for i in range(-3, 4) for j in range(-3, 4)
                  for m in range(-3, 4)
                  if i % 2 == j % 2 == m % 2 and i*i + j*j + m*m <= 12])
SYMMETRIC = {3: -0.115, 8: 0.005, 11: 0.03}
ANTISYMMETRIC = {3: 0.035, 4: 0.025, 11: 0.005}


def fourier_potential(g):
    n2, angle = int(g @ g), np.pi * g.sum() / 4
    return (SYMMETRIC.get(n2, 0) * np.cos(angle)
            + 1j * ANTISYMMETRIC.get(n2, 0) * np.sin(angle))


v_mat = np.array([[fourier_potential(g - h) for h in waves] for g in waves])
kappa_big = 0.4      # exaggerated coupling, so that pi and p differ visibly


def crystal_hamiltonian(kx):
    mom = b_unit * waves + np.array([kx, 0, 0])
    ham = np.kron(np.diag((mom**2).sum(1) / 2) + v_mat, np.eye(2))
    cross = np.cross(mom[:, None, :], mom[None, :, :])
    for j in range(3):
        ham = ham + kappa_big * np.kron(1j * v_mat * cross[:, :, j], PAULI[j])
    return ham


step = 2e-3
e_minus, e_plus = [np.linalg.eigvalsh(crystal_hamiltonian(q))[0]
                   for q in (-step, step)]
levels, vectors = np.linalg.eigh(crystal_hamiltonian(0.0))
inv_mass_direct = (e_minus + e_plus - 2 * levels[0]) / step**2
p_x = np.kron(np.diag(b_unit * waves[:, 0]), np.eye(2)).astype(complex)
pi_x = p_x.copy()
for l in range(3):
    for m in range(3):
        if EPS[0, l, m]:
            diff_g = b_unit * (waves[:, None, m] - waves[None, :, m])
            pi_x += kappa_big * EPS[0, l, m] * np.kron(1j * diff_g * v_mat,
                                                       PAULI[l])


def inverse_mass(operator):
    row = vectors[:, 0].conj() @ operator @ vectors
    return 1 + 2 * np.sum(abs(row[2:])**2 / (levels[0] - levels[2:]))


inv_mass_pi, inv_mass_p = inverse_mass(pi_x), inverse_mass(p_x)
assert abs(inv_mass_pi - inv_mass_direct) < 1e-5
assert abs(inv_mass_p - inv_mass_direct) > 1e-4

# Force matrix by real-space quadrature, gradient by differences of V(r)
axis = np.arange(12) * lattice_model / 12
points = np.array(np.meshgrid(axis, axis, axis, indexing="ij"))
points = points.reshape(3, -1).T
v_coeff = np.array([fourier_potential(g) for g in waves])


def potential_at(pts):
    return (np.exp(1j * b_unit * pts @ waves.T) @ v_coeff).real


shift = np.array([1e-3, 0, 0])
force_x = (potential_at(points + shift) - potential_at(points - shift)) / 2e-3
e_scalar, u_scalar = np.linalg.eigh(
    np.diag(b_unit**2 * (waves**2).sum(1) / 2) + v_mat)
e_scalar, u_scalar = e_scalar[:8], u_scalar[:, :8]
u_real = np.exp(1j * b_unit * points @ waves.T) @ u_scalar
force_mat = u_real.conj().T @ (force_x[:, None] * u_real) / len(points)
p_mat = u_scalar.conj().T @ (b_unit * waves[:, :1] * u_scalar)
commutator = 1j * (e_scalar[None, :] - e_scalar[:, None]) * p_mat
assert np.max(abs(force_mat - commutator)) < 1e-5
assert np.max(abs(force_mat)) > 1e-3
first = next(i for i in range(6) if e_scalar[i + 2] - e_scalar[i] < 1e-8)
triplet = slice(first, first + 3)
force_triplet = np.max(abs(force_mat[triplet, triplet]))
density = (abs(u_real[:, triplet])**2).mean(1)
force_rms = np.sqrt(np.mean(density * force_x**2))
assert force_triplet < 1e-5 and force_rms > 1e-2

# ---- Model atom: screened nucleus, logarithmic radial grid
SCREEN = 0.8
t_grid = np.linspace(np.log(1e-8), np.log(60.0), 6000)
dt = t_grid[1] - t_grid[0]
r = np.exp(t_grid)


def atom_potential(charge):
    inner = charge - 1
    h = SCREEN * inner**0.4
    omega = 1 / (h * np.expm1(r / SCREEN) + 1)
    d_omega = -omega**2 * h * np.exp(r / SCREEN) / SCREEN
    v = -(inner * omega + 1) / r
    return v, (inner * omega + 1) / r**2 - inner * d_omega / r


def integrate(values):
    return dt * np.sum(values * r)


def radial_state(v, ell, nodes):
    """Energy, u(r) = r R(r) and du/dr of the state with given node count.

    The search energy lies between the core levels and the outer levels, so
    the valence state is among the nearest few wherever it falls in between.
    """
    n, target = len(r), -1.0
    diagonal = 30 / (24 * dt**2) + (ell + 0.5)**2 / 2 + r**2 * (v - target)
    near = np.full(n - 1, -16 / (24 * dt**2))
    far = np.full(n - 2, 1 / (24 * dt**2))
    lu = splu(diags([far, near, diagonal, near, far],
                    [-2, -1, 0, 1, 2], format="csc"))
    inverse = LinearOperator(
        (n, n), matvec=lambda g: r * lu.solve(r * np.ravel(g)), dtype=float)
    mu, vecs = eigsh(inverse, k=4, ncv=40, which="LM", v0=np.ones(n))
    found = []
    for value, g in zip(mu, vecs.T):
        f = lu.solve(r * g)
        visible = f[abs(f) > 1e-4 * np.max(abs(f))]
        count = int(np.sum(visible[1:] * visible[:-1] < 0))
        found.append((round(target + 1 / value, 4), count))
        if count == nodes:
            u = np.sqrt(r) * f * np.sign(visible[0])
            u /= np.sqrt(integrate(u**2))
            return target + 1 / value, u, CubicSpline(t_grid, u)(t_grid, 1) / r
    raise RuntimeError(f"l={ell}, nodes={nodes} not among {found}")


def atom_data(charge, shell):
    v, dv = atom_potential(charge)
    e_s, u_s, du_s = radial_state(v, 0, shell - 1)
    e_p, u_p, du_p = radial_state(v, 1, shell - 2)
    root3 = np.sqrt(3)
    so_density = u_p**2 * dv / r
    so = integrate(so_density)
    r90 = r[np.searchsorted(np.cumsum(so_density * r) * dt, 0.9 * so)]
    force = integrate(u_s * u_p * dv) / root3
    unsigned = integrate(abs(u_s * u_p) * dv) / root3
    grad = integrate(u_s * (du_p + u_p / r)) / root3
    assert abs(force - (e_p - e_s) * grad) < 1e-3 * abs(force)
    # <s|p^2 d/dz|p_z>, with p^2 acting to the left and then to the right
    cubic = 2 * integrate(u_s * (e_s - v) * (du_p + u_p / r)) / root3
    cubic_b = -2 * integrate((du_s - u_s / r) * (e_p - v) * u_p) / root3
    assert abs(cubic - cubic_b) < 1e-3 * abs(cubic)
    return dict(e_s=e_s, e_p=e_p, so=so, r90=r90, force=force,
                unsigned=unsigned, grad=grad, cubic=cubic)


atoms = {z: atom_data(z, n) for z, n in ((14, 3), (32, 4), (50, 5))}
a_nm = 0.57
k_edge = 2 * np.pi / a_nm * BOHR
for data in atoms.values():
    data["ratio"] = k_edge * abs(data["force"]) / data["so"]
    data["loose"] = k_edge * data["unsigned"] / data["so"]
    assert data["ratio"] < 1e-2
at = atoms[32]
assert atoms[50]["so"] > atoms[14]["so"]
assert at["r90"] < 0.3 and at["unsigned"] > 5 * abs(at["force"])
assert at["loose"] < 0.2

# ---- Eight-band model, rough typical values in the regime of GaAs
gap_ev, split_ev, kane_ev, k_nm, temperature = 1.5, 0.35, 25.0, 0.2, 300.0
gap, split = gap_ev / HARTREE, split_ev / HARTREE
p_kane = np.sqrt(kane_ev / HARTREE / 2)
gap_scalar = gap + split / 3
k_ex = k_nm * BOHR


def conduction_energy(k, splitting, kappa):
    """Conduction level, k along x, basis (S, X, Y, Z) times spin."""
    h0 = np.diag([gap_scalar, 0, 0, 0]).astype(complex)
    mom = np.zeros((3, 4, 4), complex)
    ang = np.zeros((3, 4, 4), complex)
    for j in range(3):
        mom[j, 0, j + 1], mom[j, j + 1, 0] = -1j * p_kane, 1j * p_kane
        ang[j, 1:, 1:] = -1j * EPS[j]
    ham = np.kron(h0 + k * mom[0] + k**2 / 2 * np.eye(4), np.eye(2))
    for j in range(3):
        ham = ham + splitting / 3 * np.kron(ang[j], PAULI[j])
    for l in range(3):
        for m in range(3):
            grad_v = 1j * (mom[m] @ h0 - h0 @ mom[m])
            ham = ham + kappa * k * EPS[0, l, m] * np.kron(grad_v, PAULI[l])
    return np.linalg.eigvalsh(ham)[-1]


def shift_formula(k, kappa):
    return (-4 / 3 * kappa * gap_scalar * (k * p_kane)**2
            * (1 / gap - 1 / (gap + split)))


k_small, kappa_test = 0.02 * BOHR, 100 * KAPPA
numeric = (conduction_energy(k_small, split, kappa_test)
           - conduction_energy(k_small, split, 0))
assert abs(numeric / shift_formula(k_small, kappa_test) - 1) < 1e-2

element_0 = split / 3
element_kp = k_ex * p_kane
element_k = KAPPA * gap_scalar * element_kp
shift_k = (conduction_energy(k_ex, split, KAPPA)
           - conduction_energy(k_ex, split, 0))
kinetic = conduction_energy(k_ex, split, 0) - conduction_energy(0, split, 0)
kinetic_no_so = conduction_energy(k_ex, 0, 0) - conduction_energy(0, 0, 0)
shift_0 = kinetic - kinetic_no_so
assert element_k < 1e-3 * element_0
assert abs(shift_k) < 1e-2 * abs(shift_0)

# Sizes of some neglected effects. Not sized: p-like core and continuum
# partners of the k-linear SO term, whose contribution to the conduction
# shift can far exceed that of the valence triplet.
kt_ev = const.k * temperature / const.e
k_thermal = brentq(lambda q: conduction_energy(q, split, 0)
                   - conduction_energy(0, split, 0) - kt_ev / HARTREE,
                   1e-4, 0.05) / BOHR
mass_velocity = abs(at["cubic"] / at["grad"]) / (2 * C_LIGHT**2)
core_factor = KAPPA * 32**2 / 2
rough_inv_mass, rough_gamma, rough_gap_change = 3.0, 0.02, 0.1
remote_mev = rough_inv_mass * k_ex**2 / 2 * HARTREE * 1e3
asymmetry_mev = rough_gamma * k_nm**3 * 1e3

print(f"speed of light c = {C_LIGHT:.3f} a.u.")
print(f"4 m c^2 = {HARTREE / KAPPA / 1e6:.4f} MeV")
print("-- zinc-blende plane-wave model, exaggerated coupling")
print(f"coupling used in place of 1/(4c^2) = {kappa_big} a.u.")
print(f"1/m* lowest band, finite difference = {inv_mass_direct:.6f}")
print(f"1/m* from pi = {inv_mass_pi:.6f}")
print(f"1/m* from p alone = {inv_mass_p:.6f}")
print(f"largest force element in triplet = {force_triplet:.1e} a.u.")
print(f"rms force in the same triplet = {force_rms:.4f} a.u.")
print(f"-- model atom, nuclear charge 32, screening length {SCREEN} bohr")
print(f"4s energy = {at['e_s'] * HARTREE:.3f} eV")
print(f"4p energy = {at['e_p'] * HARTREE:.3f} eV")
print(f"<V'/r> in 4p = {at['so']:.2f} a.u.")
print(f"4p splitting = {3 * KAPPA * at['so'] * HARTREE:.4f} eV")
print(f"radius holding 90% of <V'/r> = {at['r90'] * BOHR:.5f} nm")
print(f"<4s|d/dz|4p_z> = {at['grad']:.4f} a.u.")
print(f"<4s|dV/dz|4p_z> = {at['force']:.5f} a.u.")
print(f"same integral without signs = {at['unsigned']:.4f} a.u.")
print(f"-- ratio k-linear / k-independent at k = 2pi/a, a = {a_nm} nm")
print(f"k = 2pi/a = {2 * np.pi / a_nm:.3f} nm^-1")
for z, data in atoms.items():
    print(f"charge {z}: <V'/r> = {data['so']:.2f} a.u., "
          f"ratio = {data['ratio']:.2e}, unsigned = {data['loose']:.2e}")
print("-- eight-band example, rough values in the regime of GaAs")
print(f"gap = {gap_ev} eV, splitting = {split_ev} eV")
print(f"Kane energy = {kane_ev} eV, k = {k_nm} nm^-1")
print(f"scalar gap = {gap_scalar * HARTREE:.4f} eV")
print(f"momentum element P = {p_kane:.4f} a.u.")
print(f"k.p element = {element_kp * HARTREE:.4f} eV")
print(f"k-independent SO element = {element_0 * HARTREE:.4f} eV")
print(f"k-linear SO element = {element_k * HARTREE:.3e} eV")
print(f"ratio of SO elements = {element_k / element_0:.2e}")
print(f"k-linear SO / k.p element = {element_k / element_kp:.2e}")
print(f"conduction energy above edge = {kinetic * HARTREE * 1e3:.3f} meV")
print(f"its change by k-independent SO = {shift_0 * HARTREE * 1e3:.4f} meV")
print(f"its change by k-linear SO, valence partners only = {shift_k * HARTREE:.3e} eV")
print(f"same from formula = {shift_formula(k_ex, KAPPA) * HARTREE:.3e} eV")
print("-- some neglected effects")
print(f"k-linear mass-velocity / k.p (atom) = {mass_velocity:.2e}")
print(f"k-linear SO / k.p, bare 1s partner = {core_factor:.2e}")
print(f"remote bands, rough 1/m* part {rough_inv_mass}: {remote_mev:.2f} meV")
print(f"rough asymmetry constant = {rough_gamma} eV nm^3")
print(f"inversion-asymmetry splitting scale = {asymmetry_mev:.3f} meV")
print(f"rough thermal gap change = {rough_gap_change} eV")
print(f"relative to scalar gap = {rough_gap_change/HARTREE/gap_scalar:.3f}")
print(f"k.p mixing (kP/E0)^2 = {(element_kp / gap_scalar)**2:.4f}")
print(f"kT at {temperature:.0f} K = {kt_ev * 1e3:.2f} meV")
print(f"k at energy kT = {k_thermal:.3f} nm^-1")
print("verified")
```

Printed output:

```
speed of light c = 137.036 a.u.
4 m c^2 = 2.0440 MeV
-- zinc-blende plane-wave model, exaggerated coupling
coupling used in place of 1/(4c^2) = 0.4 a.u.
1/m* lowest band, finite difference = 0.689545
1/m* from pi = 0.689546
1/m* from p alone = 0.703312
largest force element in triplet = 1.3e-09 a.u.
rms force in the same triplet = 0.1991 a.u.
-- model atom, nuclear charge 32, screening length 0.8 bohr
4s energy = -20.505 eV
4p energy = -10.271 eV
<V'/r> in 4p = 358.45 a.u.
4p splitting = 0.3896 eV
radius holding 90% of <V'/r> = 0.00582 nm
<4s|d/dz|4p_z> = -0.4109 a.u.
<4s|dV/dz|4p_z> = -0.15453 a.u.
same integral without signs = 17.0571 a.u.
-- ratio k-linear / k-independent at k = 2pi/a, a = 0.57 nm
k = 2pi/a = 11.023 nm^-1
charge 14: <V'/r> = 31.09 a.u., ratio = 1.48e-03, unsigned = 7.31e-02
charge 32: <V'/r> = 358.45 a.u., ratio = 2.51e-04, unsigned = 2.78e-02
charge 50: <V'/r> = 468.89 a.u., ratio = 1.08e-04, unsigned = 1.90e-02
-- eight-band example, rough values in the regime of GaAs
gap = 1.5 eV, splitting = 0.35 eV
Kane energy = 25.0 eV, k = 0.2 nm^-1
scalar gap = 1.6167 eV
momentum element P = 0.6778 a.u.
k.p element = 0.1952 eV
k-independent SO element = 0.1167 eV
k-linear SO element = 1.544e-07 eV
ratio of SO elements = 1.32e-06
k-linear SO / k.p element = 7.91e-07
conduction energy above edge = 24.975 meV
its change by k-independent SO = 0.2185 meV
its change by k-linear SO, valence partners only = -4.856e-09 eV
same from formula = -5.068e-09 eV
-- some neglected effects
k-linear mass-velocity / k.p (atom) = 2.06e-03
k-linear SO / k.p, bare 1s partner = 6.82e-03
remote bands, rough 1/m* part 3.0: 4.57 meV
rough asymmetry constant = 0.02 eV nm^3
inversion-asymmetry splitting scale = 0.160 meV
rough thermal gap change = 0.1 eV
relative to scalar gap = 0.062
k.p mixing (kP/E0)^2 = 0.0146
kT at 300 K = 25.85 meV
k at energy kT = 0.204 nm^-1
verified
```
